SOLUTION KEY: DEPTH PROFILE OF AN EXPOSED PHOTORESIST (25 marks)

QUESTION

A flat resist film is exposed from above at a wavelength of 248 nm. The depth z is measured downward from the top surface of the resist. The intensity inside the resist is I(z,t), and m(z,t) is the fraction of the photoacid generator that is still unconverted. The Dill equations are

∂I/∂z = −(A m + B) I   (1)
∂m/∂t = −C I m   (2)

A is the bleachable and B the non-bleachable absorption coefficient, both for natural exponentials. C is the exposure rate constant, in area per energy. All three are constants, with A ≥ 0, B ≥ 0, A + B > 0 and C > 0. Before exposure m = 1 at every depth. Light travels downward only. The surface intensity I(0,t) is positive and continuous, and the surface dose is

E(t) = ∫₀ᵗ I(0,t′) dt′.

Both I(0,t) and E refer to light just inside the resist, so reflection at the top surface has already been taken off.

With the abbreviation F(m) = A(1 − m) − B ln m, show that for E > 0

∂m/∂z = m F(m), with m = exp(−C E) at z = 0   (R1)
I(z)/I(0) = F(m(z)) / F(m(0))   (R2)

and that for B = 0

m = 1 / [1 + (exp(C E) − 1) exp(−A z)]   (R3)

In (R1) and (R2) the time, and hence E, is held fixed.

(a) Derive the results by integrating the equations in time. (8 marks)
(b) Derive them again by dividing the film into an upper and a lower part. (8 marks)
(c) State what each route assumes. (4 marks)
(d) Apply the results to a model chemically amplified resist with A near 0. (5 marks)

(a) FIRST ROUTE: A QUANTITY CONSERVED IN TIME

Step 1: the surface value. Equation (1) gives

I(z,t) = I(0,t) exp[−∫₀ᶻ (A m + B) dz′],

so the intensity is positive at every finite depth. Dividing (2) by m gives

∂(ln m)/∂t = −C I.   (3)

At z = 0 the time integral of the right side is −C E. Since ln m = 0 at the start, m(0) = exp(−C E). At every other finite depth (3) makes ln m fall from zero, so 0 < m < 1 once exposure has begun.

Step 2: eliminate the intensity. Differentiate (3) with respect to z and insert (1):

∂²(ln m)/∂z∂t = −C ∂I/∂z = (A m + B) C I.

By (2), C I m = −∂m/∂t. By (3), C I = −∂(ln m)/∂t. Therefore

∂²(ln m)/∂z∂t = −A ∂m/∂t − B ∂(ln m)/∂t.

Every term is a time derivative. Collecting them on one side gives

∂/∂t [ ∂(ln m)/∂z + A m + B ln m ] = 0.   (4)

The bracket may depend on depth, but it keeps its initial value at each depth.

Step 3: fix the constant. Before exposure m = 1 throughout the film. Then ln m = 0 and ∂(ln m)/∂z = 0, and the bracket equals A. At any later time

∂(ln m)/∂z = A − A m − B ln m = F(m).

Multiplication by m gives (R1). This is the first integral of the Dill equations: one ordinary differential equation in depth replaces two coupled partial differential equations. Because 0 < m < 1, both terms of F are non-negative and at least one is positive. Hence F > 0, and the unconverted fraction increases with depth.

Step 4: the intensity. Differentiate F along the depth at fixed time:

∂F/∂z = (dF/dm)(∂m/∂z) = (−A − B/m) m F = −(A m + B) F.

This is the same linear equation that (1) states for I. The quotient rule then gives

∂(I/F)/∂z = [−(A m + B) I F + I (A m + B) F]/F² = 0.

The ratio I/F has the same value at depth z as at the surface, which is (R2).

Step 5: the bleaching solution. For B = 0, (R1) reads ∂m/∂z = A m(1 − m). Put w = 1/m − 1. Then

∂w/∂z = −(1/m²) ∂m/∂z = −A(1 − m)/m = −A w.

The solution is w(z) = w(0) exp(−A z), with w(0) = exp(C E) − 1. Since m = 1/(1 + w), this is (R3).

For B = 0, (R2) reduces to I(z)/I(0) = (1 − m(z))/(1 − m(0)). Inserting (R3) and simplifying gives

I(z)/I(0) = exp(C E) / [exp(C E) + exp(A z) − 1].   (5)

As E tends to 0 this tends to exp(−A z), the transmission of the unexposed film. As E grows without limit it tends to 1 at any fixed depth: the film bleaches.

Step 6: the opposite case, A = 0. Write L = −ln m. Equation (R1) becomes

∂L/∂z = −B L,

so that L = C E exp(−B z), and

m = exp[−C E exp(−B z)],  I(z)/I(0) = exp(−B z).   (6)

Here the transmission does not depend on dose.

Marks: surface value 1, elimination 2, initial constant 1, intensity ratio 2, bleaching solution 2.

(b) SECOND ROUTE: COMPOSITION OF LAYERS

Step 1: use dose as the clock. Let J = I(z,t)/I(0,t), and let D be the dose received at depth z:

D = ∫₀ᵗ I(z,t′) dt′.

Since dE = I(0,t) dt, the Dill equations become

∂J/∂z = −(A m + B) J,  ∂m/∂E = −C J m,

with J = 1 at z = 0 and m = 1 at E = 0. Time has disappeared, so the state of the film is a function of depth and surface dose. In these variables

∂D/∂E = J,  m = exp(−C D),  D(0,E) = E,  D(z,0) = 0.   (7)

Step 2: cut the film at depth h. The part below the cut is a resist with the same constants and the same initial state as the whole film. Its own surface dose is D(h,E). No light returns upward, so the upper part influences the lower part through this dose alone. A point at distance z below the cut therefore receives the dose

D(h + z, E) = D(z, D(h,E)).   (8)

This composition law holds for all h ≥ 0 and z ≥ 0.

Step 3: make one of the two layers thin. Define the dose lost per unit depth at the surface of a film:

φ(E) = −∂D/∂z at z = 0.

First differentiate (8) with respect to z and set z = 0. This makes the lower layer thin and gives, after h is renamed z,

∂D/∂z = −φ(D).   (9)

Next differentiate (8) with respect to h and set h = 0. This makes the upper layer thin. Since D(0,E) = E, the chain rule gives

∂D/∂z = −φ(E) ∂D/∂E = −φ(E) J.   (10)

The left sides of (9) and (10) are equal, so

J = φ(D)/φ(E).   (11)

The intensity ratio now has the form of a function at depth divided by the same function at the surface. The function φ is still to be found.

Step 4: find φ from the surface alone. Because J = ∂D/∂E, the order of differentiation may be exchanged at z = 0:

∂J/∂z = ∂/∂E (∂D/∂z) = −φ′(E).

The attenuation law at the same place, where J = 1 and m = exp(−C E), gives

∂J/∂z = −[A exp(−C E) + B].

Hence φ′(E) = A exp(−C E) + B. A film that has received no dose has lost no dose, so φ(0) = 0. Integration from 0 to E yields

φ(E) = (A/C)[1 − exp(−C E)] + B E.   (12)

Now evaluate C φ at the local dose D. With exp(−C D) = m and C D = −ln m,

C φ(D) = A(1 − m) − B ln m = F(m).

Equation (11) is therefore (R2). The relation m = exp(−C D) together with (9) gives

∂m/∂z = −C m ∂D/∂z = C m φ(D) = m F(m),

which is (R1). Its surface value follows from D(0,E) = E.

Step 5: the bleaching solution by quadrature. Separate the variables in (9) and integrate from the surface, where the dose is E, to depth z, where it is D:

z = ∫ dD′/φ(D′), taken from D to E.   (13)

For B = 0 the integrand is

C / {A[1 − exp(−C D′)]} = (C/A) exp(C D′) / [exp(C D′) − 1].

The numerator C exp(C D′) is the derivative of the denominator exp(C D′) − 1, so

A z = ln[exp(C E) − 1] − ln[exp(C D) − 1].

Taking exponentials gives

exp(C D) − 1 = [exp(C E) − 1] exp(−A z).

Since exp(C D) = 1/m, this is (R3). It also agrees with the composition law: passing through two layers multiplies exp(C D) − 1 by the two factors exp(−A h) and exp(−A z), whose product is exp[−A(h + z)].

Marks: dose variable 1, composition law 2, two thin-layer limits 2, function φ 2, quadrature 1.

(c) WHAT EACH ROUTE ASSUMES (4 marks)

Premises shared by both routes:

1. Attenuation is local and follows (1), with one downward beam and no reflected wave.
2. Conversion is of first order in both I and m, as in (2), and no other process changes m during exposure.
3. A, B and C do not vary with depth, time or intensity.
4. The film starts with m = 1 everywhere.
5. The functions are smooth enough for mixed derivatives to be exchanged.

The first route uses premise 4 in step 1, for the surface value and the bound m < 1, and in step 3, to evaluate the conserved bracket in (4). If the film instead starts with a smooth positive profile m = f(z), the bracket keeps the value f′/f + A f + B ln f, and the time integral of (3) at the surface starts from ln f(0). The first integral and its surface value then become

∂(ln m)/∂z = f′/f + A(f − m) + B ln(f/m), with m = f(0) exp(−C E) at z = 0.

The conservation law (4) thus survives a non-uniform start, although (R1) changes.

The second route uses premise 4 more strongly. The lower part of the film must be a copy of the whole film, so both the constants and the initial state must be unchanged by a shift in depth. It also assumes that a given surface dose and the uniform initial state determine one solution. Without that, the dose below the cut could not be written as the function D evaluated at a new surface dose. The absence of upward light enters here as the condition that the upper layer acts on the lower one through the transmitted dose alone.

In return, the second route reaches (11) before the form of the absorption is specified. If the absorption coefficient is any smooth function α(D) of the local dose, steps 2 and 3 are unchanged, and step 4 gives φ′(E) = α(E) with φ(0) = 0.

(d) MODEL RESIST WITH A NEAR 0 (5 marks)

Data. The following are assumed parameters of a model resist: B = 0.5 µm⁻¹, A = 0.02 µm⁻¹ and C = 0.02 cm²/mJ. The surface dose is E = 30 mJ/cm² and the film thickness is d = 0.6 µm. Each converted generator molecule is taken to leave one acid molecule, so the acid concentration, relative to the initial generator concentration, is 1 − m.

Effect of setting A = 0. With L = −ln m, (R1) reads

−∂L/∂z = A[1 − exp(−L)] + B L.

For L > 0 the quantity 1 − exp(−L) lies between 0 and L. For A > 0 the relative decay rate of L therefore lies between B and A + B, and for z > 0

C E exp[−(A + B)z] < L < C E exp(−B z).   (14)

Setting A = 0 replaces L by its upper bound. At the bottom of the film this overstates L by a factor smaller than exp(A d) = 1.012.

Profile for A = 0. The exponent is C E = 0.600. Equation (6) gives

m at the top: 0.549
m at the bottom: 0.641
transmitted fraction I(d)/I(0): 0.741
acid at the bottom divided by acid at the top: 0.795

Depth of a chosen conversion. At what depth is m = 0.6? For A = 0, (6) gives

z = (1/B) ln[C E/(−ln m)] = 0.3218 µm.

With the assumed non-zero A, equation (13), written in terms of x = C D′, gives

z = ∫ dx / {A[1 − exp(−x)] + B x}, from −ln m to C E,

and numerical integration yields z = 0.3122 µm. The depth is smaller because the additional absorption makes the denominator larger. At this depth (R2) gives I(z)/I(0) = 0.8524.

Comparison with a bleaching film. Take a second model film of the same thickness, C and surface dose, with B = 0 and an assumed A = 0.5 µm⁻¹. Before exposure it has the same absorption coefficient as the first film with A = 0. At the end of the exposure (R3) and (5) give

m at the bottom: 0.621
transmitted fraction I(d)/I(0): 0.839

The bleaching film transmits more at the end of the exposure. For B = 0 the acid ratio between bottom and top equals this transmitted fraction, because (R2) then reads I(d)/I(0) = (1 − m(d))/(1 − m(0)).

The B = 0 formula (R3) therefore describes the second film. The resist with A near 0 is described by (6), within the bounds (14).

Marks: choice of (6) with a reason 2, profile 1, depth 1, comparison 1.